# Saturated void length in a confined line under electromigration

**Q.** A direct current keeps pushing atoms towards one end of a metal line. Why should a void at the other end ever stop growing, while the current stays on?

**A.** Because the atoms have nowhere to go. Let the line occupy \(0<x<L\), with the cathode at \(x=0\) and the anode at \(x=L\). It is encased in a stiff dielectric, and both ends block atoms. The electrons flow from cathode to anode and drag atoms with them. Atoms that leave the cathode end are packed into the rest of the line, where they build up compression, and the stress gradient pushes back.

I describe the stress by one number, the hydrostatic stress \(\sigma(x)\), with tension positive. An atom of volume \(\Omega\) has chemical potential \(-\Omega\sigma\), apart from a constant: it is favourable to add an atom where the metal is stretched. The mechanical driving force on an atom is therefore \(+\Omega\,\partial\sigma/\partial x\). The electron wind adds a force towards the anode of size \(|Z^*|e\rho j\), where \(|Z^*|\) is the effective charge number, \(\rho\) the resistivity and \(j\) the current density. With diffusivity \(D\) and atom concentration \(C\), the flux towards the anode is

\[
J=\frac{DC}{kT}\left(|Z^*|e\rho j+\Omega\frac{\partial\sigma}{\partial x}\right).
\]

In a steady state the flux is uniform along the line, and since it vanishes at the blocked anode it vanishes everywhere. Hence

\[
\frac{\partial\sigma}{\partial x}=-G,\qquad G=\frac{|Z^*|e\rho j}{\Omega}.
\]

The stress falls towards the anode at the rate \(G\). The wind still blows, but it is balanced.

**Q.** That fixes a slope, not a stress, and certainly not a length. What ties stress to the number of atoms?

**A.** The stiffness of the encasement. If a volume fraction \(dC/C\) of extra atoms is inserted into the line, the stress changes by

\[
d\sigma=-B\,\frac{dC}{C}.
\]

The minus sign says that added matter makes compression. \(B\) is an effective modulus of metal and surroundings together, not the bulk modulus of the metal. I take it to be uniform and elastic.

Atom conservation reads \(\partial C/\partial t=-\partial J/\partial x\). Multiplying by \(-B/C\) gives \(\partial\sigma/\partial t=(B/C)\,\partial J/\partial x\). I take \(D\) to be uniform, neglecting its dependence on stress; this affects the rate but not the steady state. At leading order in \(\sigma/B\) the prefactor \(DC/kT\) is then uniform, so \(C\) cancels:

\[
\frac{\partial\sigma}{\partial t}=\kappa\frac{\partial}{\partial x}\left(\frac{\partial\sigma}{\partial x}+G\right),\qquad \kappa=\frac{DB\Omega}{kT}.
\]

Stress diffuses, with diffusivity \(\kappa\).

**Q.** Before there is a void, both ends are blocked. What does this equation do then?

**A.** Integrate it over the line. The right side becomes the difference of the fluxes at the two ends, which is zero, so the mean stress is conserved. If the line starts with a uniform tension \(\sigma_0\), the steady state has slope \(-G\) and mean \(\sigma_0\):

\[
\sigma(x)=\sigma_0+G\left(\frac L2-x\right),\qquad
\sigma_{\rm peak}=\sigma(0)=\sigma_0+\frac{GL}{2}.
\]

The cathode end carries the largest tension. If a void needs a threshold tension \(\sigma_c\) to nucleate there, and \(\sigma_{\rm peak}<\sigma_c\), then none forms in this model. Any formula for a saturated length must be read with that condition: it says how long a void becomes, not whether there is one.

**Q.** Suppose one has opened and spans the whole cross-section. You will now set the stress at its surface to zero. Is that an assumption or a result?

**A.** It follows from minimising the energy, if surface energy is neglected. Let the void occupy \(0<x<\ell\), and let \(c=C/C_a\), where \(C_a\) is the concentration at zero stress. Integrating \(d\sigma=-B\,dc/c\) from \(c=1\) gives \(\sigma=-B\ln c\). The stored energy per volume, \(w(c)\), has \(dw/dc=-\sigma=B\ln c\) and \(w(1)=0\), so

\[
w=B(c\ln c-c+1).
\]

A uniform wind force along a line acts like a linear potential, worth \(-Gxc\) per volume. Per unit area of cross-section, the quantity to be minimised at a fixed number of atoms is

\[
F=\int_\ell^L\left[w(c)-Gxc-\lambda c\right]dx,
\]

with \(\lambda\) the Lagrange multiplier. Varying \(c\) at each point gives \(B\ln c-Gx=\lambda\), or \(\sigma=-Gx-\lambda\). This is the slope \(-G\) again. Varying the lower limit gives

\[
\frac{\partial F}{\partial\ell}=-\left[w-(Gx+\lambda)c\right]_{x=\ell}
=-\left[w-Bc\ln c\right]_{x=\ell}=-B\left[1-c(\ell)\right].
\]

This vanishes at \(c(\ell)=1\), which means \(\sigma(\ell)=0\). If the metal beside the void is in tension, \(c(\ell)<1\) and the derivative is negative, so a longer void lowers the energy. If it is in compression, the void shrinks. The zero-stress state is therefore a minimum, and the saturated profile is

\[
\sigma(x)=-G(x-\ell),\qquad \ell<x<L .
\]

**Q.** Then count the atoms. Where did those from the void go?

**A.** Into the remaining metal. Call the initial concentration \(C_0\). The atoms missing from the void are the excess in the rest:

\[
C_0\,\ell=\int_\ell^L\left[C(x)-C_0\right]dx .
\]

For small stresses compared with \(B\), the constitutive law gives \((C-C_0)/C_0=(\sigma_0-\sigma)/B\). Inserting the profile, with \(y=x-\ell\),

\[
\ell=\frac1B\int_0^{L-\ell}(\sigma_0+Gy)\,dy
=\frac{\sigma_0(L-\ell)}{B}+\frac{G(L-\ell)^2}{2B}.
\]

The right side is already of first order in \(\sigma_0/B\) and \(GL/B\). Replacing \(L-\ell\) by \(L\) changes it by terms of second order, so to first order

\[
\boxed{\;\ell=\frac{GL^2}{2B}+\frac{\sigma_0L}{B}\;}
\]

The factor \(\tfrac12\) is the area of a triangle: the wind-built compression grows from zero at the void to \(GL\) at the anode. The second term is the matter needed to relax the initial tension over the full length. It would be there without any current, once a void existed.

**Q.** Both terms look familiar from the stress before the void.

**A.** They are. Factor out \(L/B\):

\[
\ell=\frac LB\left(\sigma_0+\frac{GL}2\right)=\frac{L\,\sigma_{\rm peak}}{B}.
\]

Opening the void lowers the steady profile uniformly by \(\sigma_{\rm peak}\), from \(\sigma_{\rm peak}-Gx\) to \(-Gx\), and a uniform drop requires inserted matter of length \(L\sigma_{\rm peak}/B\).

This has a consequence for the threshold. Since nucleation requires \(\sigma_{\rm peak}\ge\sigma_c\), a void that does nucleate saturates at a length of at least \(L\sigma_c/B\). If \(\sigma_0<\sigma_c\), then as the current is raised at fixed \(L\) the final void length jumps from zero to that value instead of growing continuously from zero.

**Q.** What if the line starts in compression?

**A.** Then \(\sigma_0<0\) and the second term subtracts. The result holds as long as \(\sigma_0+GL/2>0\). If that sum is negative, a void opened in the line closes again, because the metal beside it becomes compressed and pushes atoms into it. Here \(\sigma_0\) belongs to a line filled from end to end. A void present from the start adds its own initial length to \(\ell\), so a long enough one only shrinks.

For \(\sigma_0>0\) the two terms are equal at \(L=2\sigma_0/G\). Much shorter lines have \(\ell\approx\sigma_0L/B\), linear in \(L\) and independent of the current. Much longer lines have \(\ell\approx GL^2/(2B)\), proportional to the current and to the square of the length, as long as \(GL\) stays far below \(B\).

**Q.** You assumed a uniform initial stress. And the void may open late, after the wind has rearranged everything. Surely the history matters?

**A.** Not for the final length. The atom balance contains the initial stress through its integral alone, so for a non-uniform start \(\sigma_0\) is replaced by the mean. Rearrangement between blocked ends conserves that mean. The minimum length \(L\sigma_c/B\) found above does need the uniform start, because a high local tension at the cathode can open a void even when the steady peak stays below \(\sigma_c\).

A numerical solution of the transport equation tests this. It divides the line into 100 cells and adds up the flux leaving the void surface until growth has stopped. For the line treated below, a void opened at once ends at 487.6 nm, and a void opened after the blocked steady state has formed also ends at 487.6 nm. The formula gives 487.6 nm.

**Q.** That solution uses the same linear law. How large is the error of linearising?

**A.** It can be found in closed form. Keep \(C=C_ae^{-\sigma/B}\) and the shortened metal length. Atom conservation becomes

\[
e^{-\sigma_0/B}L=\int_0^{L-\ell}e^{Gy/B}\,dy=\frac BG\left[e^{G(L-\ell)/B}-1\right].
\]

Solving for \(\ell\),

\[
\ell=L-\frac BG\ln\left(1+\frac{GL}{B}e^{-\sigma_0/B}\right).
\]

Write \(s=\sigma_0/B\), \(g=GL/B\), and use \(\ln(1+u)=u-u^2/2+u^3/3-\dots\) with \(u=ge^{-s}\):

\[
\frac\ell L=1-e^{-s}+\frac g2e^{-2s}-\frac{g^2}3e^{-3s}+\dots
\]

Expanding the exponentials to second order overall,

\[
\frac\ell L=s+\frac g2-\left(\frac{s^2}2+gs+\frac{g^2}3\right)+\dots
\]

For \(s,g>0\) the leading correction shortens the void.

A test at deliberately large stress, \(s=0.1\) and \(g=0.3\), minimises the energy numerically over the atom distribution and the void length together, with neither the slope nor the surface stress imposed. It gives \(\ell/L=0.19948\). The closed form gives 0.19947 and the linear formula 0.25. So the linear result is about 25% too long there, relative to the closed form. In the line treated next, \(s\) is 0.5% and \(g\) about 1%.

**Q.** Show me such a line, with numbers.

**A.** Take a copper interconnect with a TaN liner. The liner matters to the physics twice: it blocks atoms, and it carries the current past the void, without which the current would stop. The parameters are rough typical values: \(L=50\) µm, width 200 nm, height 300 nm, \(j=1\) MA/cm², \(|Z^*|=1\), \(\rho=2.8\) µΩ cm, \(\Omega=0.0118\) nm³, \(B=20\) GPa, \(\sigma_0=100\) MPa and a temperature of 378 K.

The wind force is \(e\rho j=2.8\times10^{-7}\) eV/nm. In SI units,

\[
G=\frac{(1.602\times10^{-19})(2.8\times10^{-8})(10^{10})}{1.18\times10^{-29}}\ \frac{\rm Pa}{\rm m}
=3.80\ \text{MPa/µm}.
\]

Over 50 µm this gives \(GL=190\) MPa. The peak tension before the void is \(100+190/2=195\) MPa. The two parts of the void are

\[
\frac{GL^2}{2B}=\frac{190\ \text{MPa}\times50\ \text{µm}}{2\times20\,000\ \text{MPa}}=238\ \text{nm},
\]

\[
\frac{\sigma_0L}{B}=\frac{100\times50\ \text{µm}}{20\,000}=250\ \text{nm}.
\]

The total is 488 nm, about 1% of the line. The parts are nearly equal because this line is close to the crossover length, \(2\sigma_0/G=53\) µm. With everything else held fixed, the void is 60 nm for \(L=10\) µm, 184 nm for 25 µm and 1450 nm for 100 µm. The shortest of these is a volume divided by the section area, and need not be a gap across the line. If the contact angle is 90° on all walls, for example, a void below about 95 nm has less surface as a quarter cylinder along a 200 nm edge of the end wall than as a gap spanning the section. The last doubling of length, from 50 to 100 µm, multiplies the void by three: the linear part doubles and the quadratic part quadruples.

The closed form gives 483 nm, so linearising costs about 1%.

**Q.** Would a void open at 195 MPa at all?

**A.** That depends on flaws. A spherical cavity of radius \(r\) with surface energy \(\gamma\) grows if the tension exceeds \(2\gamma/r\). With \(\gamma=1.5\) J/m², 195 MPa opens cavities larger than \(r=15\) nm. A line without such a flaw, or an equally weak interface, need not form a void.

**Q.** You brought in surface energy there, but dropped it at the void surface. Is that consistent?

**A.** It is an approximation, and here it matters more than linearising. Let the void lengthen by \(d\ell\). It bares a wall area \(P\,d\ell\), where \(P\) is the perimeter of the section. I assume that the metal's end face moves along with its shape unchanged. By Young's relation the bared wall costs \(\gamma\cos\theta\) per area, with \(\theta\) the contact angle of the metal on the wall. Per area \(A\) of section, this adds \(\sigma_s\ell\) to \(F\), with

\[
\sigma_s=\frac{\gamma P\cos\theta}{A}.
\]

The surface condition becomes \(-B[1-c(\ell)]+\sigma_s=0\). Hence \(\sigma(\ell)=-B\ln(1-\sigma_s/B)\approx\sigma_s\). The metal keeps a tension \(\sigma_s\) at the void, the whole profile is raised by that amount, and the void is shorter by \(\sigma_sL/B\).

For complete wetting, \(\cos\theta=1\), the example has \(P=1\) µm and \(A=0.06\) µm². Then \(\sigma_s=25\) MPa, and the void shrinks from 488 to 425 nm, a loss of 13%. That is an upper bound for this mechanism with this \(\gamma\): metal that wets its wall well also stays behind in the corners of a rectangular section, which makes the true \(\sigma_s\) somewhat smaller. For a metal that does not wet its wall, \(\cos\theta<0\) and the void is longer.

**Q.** How long must I wait to see 488 nm?

**A.** Let \(u=\sigma+Gx\), the deviation from the final profile, with the void surface placed at \(x=0\) to leading order. It obeys \(\partial u/\partial t=\kappa\,\partial^2u/\partial x^2\), with \(u=0\) at the void and \(\partial u/\partial x=0\) at the blocked anode. The modes are \(\sin[(n+\tfrac12)\pi x/L]\), and the slowest, \(n=0\), decays with the time constant

\[
\tau=\frac{1}{\kappa(\pi/2L)^2}=\frac{4L^2}{\pi^2\kappa}.
\]

I take \(D=10^{-12}\) cm²/s at 573 K and an activation energy of 0.9 eV, both rough. Then \(D=8\times10^{-17}\) cm²/s at 378 K, and \(\tau\) is about 86 years. A void opened at once has reached 66% of its final length after one \(\tau\). At 573 K, \(\tau\) is about 94 hours. These values neglect the effect of stress on \(D\). If \(D\) varies as \(e^{\Omega\sigma/kT}\) about its value at zero stress, the 86 years become about 98.

**Q.** So in service the saturated length is irrelevant?

**A.** At these parameters it is an upper limit that is not reached. The early growth can be estimated by treating the line as half-infinite. There \(\sigma=\sigma_0\,\mathrm{erf}[x/(2\sqrt{\kappa t})]\) solves the transport equation with zero stress at the void, and its slope at \(x=0\) is \(\sigma_0/\sqrt{\pi\kappa t}\). The void grows at the rate \((\kappa/B)(G+\partial\sigma/\partial x)_{x=0}\), so

\[
\ell(t)\approx\frac{G\kappa t}{B}+\frac{2\sigma_0}{B}\sqrt{\frac{\kappa t}{\pi}},\qquad \kappa t\ll L^2 .
\]

Ten years after the current is switched on, for a void opened at once, \(t/\tau=0.116\), and \(\kappa t/L^2=4t/(\pi^2\tau)=0.047\). The terms are about 22 and 61 nm, together some 80 nm, again a volume per section area, since so small a void need not span the line. This takes zero stress at the void surface. If the metal wets its wall, a spherical void of this size keeps about 30 MPa or more at its surface, and one that starts from a flaw of 40 nm radius reaches only some 65 nm. Most of it comes from the initial tension, because its relaxation starts as \(\sqrt t\) while the wind term starts as \(t\). A void that needs more than the initial 100 MPa to nucleate opens later. Between blocked ends the cathode tension rises at first as \(\sigma_0+2G\sqrt{\kappa t/\pi}\), which is about 147 MPa after ten years (about 153 MPa if \(D\) varies as \(e^{\Omega\sigma/kT}\)), so a void with a threshold well above 150 MPa has not even opened by then.

**Q.** Then I test at 573 K and read off the saturated length in a few weeks.

**A.** You would read off a different length. Copper expands more than its surroundings. With a linear mismatch \(\Delta\alpha=14\) ppm/K, heating by \(\Delta T\) acts like inserting a volume fraction \(3\Delta\alpha\,\Delta T\) of metal. If the encasement responds with the same \(B\), the changes are

\[
\Delta\sigma_0=-3B\,\Delta\alpha\,\Delta T,\qquad \Delta\ell=-3\,\Delta\alpha\,L\,\Delta T,
\]

or \(-0.84\) MPa and \(-2.1\) nm per kelvin. Heating by 195 K removes about 164 MPa, which turns the initial 100 MPa of tension into some 64 MPa of compression. With \(G\) held fixed, the peak tension is about 31 MPa and the saturated void about 78 nm. A spherical flaw would then need a radius near 100 nm to open, half the width of the line, so the hot line may form no void at all. Surface energy, left out of the 78 nm, matters much more here than in the cool line. If the metal wets its wall completely, the void closes: a bubble that fits into the 200 nm width needs at least 30 MPa to stay open, and by the time it fills that width it has relaxed the tension to about 3 MPa. The estimate also ignores plastic flow and any change of the product \(|Z^*|\rho\), and so of \(G\), with temperature.

**Q.** And if the void does saturate, is the line safe?

**A.** Mechanically the growth has stopped; electrically the line may be useless. The liner is 5 nm thick on the bottom and both sides, so its section is \(5\times(200+2\times300)=4000\) nm². With 250 µΩ cm, 488 nm of liner adds about 305 Ω to a line of 23 Ω. A limit of 10% on the rise, 2.3 Ω, corresponds to less than 4 nm of liner. Both figures assume that no copper stays behind in the corners of the section, where it would carry current past the void. Practically any void that clears the whole section passes the limit, because in a gap shorter than the liner is thick, the spreading of the current into and out of the liner adds further resistance. In this example saturation is no protection.

The liner also heats. The current is \(jA=0.6\) mA. If all the heat leaves through the dielectric, at a rough 2.5 W/(m K) per length of line, the liner at the void warms by about 90 K. If the heat instead spreads into copper on both sides, and the conductor beyond the cathode barrier is taken to be a long line of the same section, each side draws \(\sqrt{k_mAh}\) per kelvin, with \(k_m=300\) W/(m K) the conductivity of the metal and \(h\) the loss coefficient, and the metal edge warms by about 8 K. The second figure is an upper limit, since some heat leaves through the dielectric first. The warming decays along the metal over \(\sqrt{k_mA/h}\approx2.7\) µm, about a twentieth of the line, so at 2.1 nm/K for the whole line the thermal expansion of this short warm stretch costs only about 1 nm. The temperature gradient in the metal also drives atoms. That effect is left out here, and it can be much larger: for a heat of transport of 0.1 eV, a poorly known quantity, each kelvin of edge warming shifts the saturated length by about 8 nm.

**Q.** How close is all this to a real interconnect?

**A.** Current densities near 1 MA/cm², line widths of this order and temperatures near 100 °C belong to the regime of copper interconnects. The least certain inputs are \(B\), \(\sigma_0\), \(|Z^*|\) and \(D\). Since \(\ell\propto1/B\) at fixed \(\sigma_0\) and \(G\), halving \(B\) to 10 GPa would double the length to about 980 nm. If the initial tension is thermal, however, a softer dielectric lowers it in proportion to \(B\). Then only the wind part doubles, and the total is about 725 nm. Adding a layer of better-conducting Ta to the TaN would lower the added resistance. The assumption that fails most plainly for this line is that there is time to saturate: for a void opened at once, ten years at 378 K give some 80 nm in place of 488 nm. Real lines can also break the sealed-box assumption. The saturated anode carries 190 MPa of compression, and if metal extrudes there, stored matter escapes and the void grows beyond the formula. The numerical output lists the inputs and results.

## Computed results

```
INPUTS (rough typical values, TaN-lined copper line)
line length L: 50 um
line width: 200 nm
line height: 300 nm
TaN liner thickness: 5 nm
current density: 1 MA/cm2
effective charge number |Z*|: 1
metal resistivity: 2.8 uohm cm
TaN resistivity: 250 uohm cm
atomic volume: 0.0118 nm3
effective modulus B: 20 GPa
initial tension sigma0: 100 MPa
surface energy: 1.5 J/m2
thermal expansion mismatch: 14 ppm/K
activation energy: 0.9 eV
diffusivity at 573 K: 1e-12 cm2/s
heat loss coefficient: 2.5 W/(m K)
metal thermal conductivity: 300 W/(m K)
RESULTS
wind force per atom: 2.8e-07 eV/nm
stress gradient G: 3.802 MPa/um
stress difference G L: 190.1 MPa
peak tension before the void: 195 MPa
same, from transport solution: 195 MPa
wind part of void: 237.6 nm
initial-tension part of void: 250 nm
saturated void length: 487.6 nm
transport, void opened at once: 487.6 nm
transport, void opened late: 487.6 nm
length where both parts are equal: 52.61 um
void length for L = 10 um: 59.5 nm
void length for L = 25 um: 184.4 nm
void length for L = 100 um: 1450 nm
LARGE-STRESS TEST (sigma0/B = 0.1, G L/B = 0.3)
void/L from energy minimum: 0.19948
void/L from nonlinear formula: 0.19947
void/L from linear formula: 0.25000
NEGLECTED EFFECTS AND TIME
void length from nonlinear formula: 483.1 nm
capillary stress, complete wetting: 25 MPa
void length with that stress: 425.1 nm
flaw radius opened by peak tension: 15.38 nm
loss of tension per kelvin of heating: 0.84 MPa/K
loss of void length per kelvin: 2.1 nm/K
line resistance without void: 23.33 ohm
resistance added by void: 304.5 ohm
liner heating, all heat to dielectric: 90 K
metal-edge heating, all heat to metal: 8.2 K
diffusivity at 378 K: 8.2e-17 cm2/s
time constant at 378 K: 86 years
time constant at 573 K: 94 hours
share of void grown after one constant: 66.1 %
```
